# Strain scattering by misfitting atoms: contact potential or long-range tail: verification in Python

```python
"""Strain scattering of electrons by a misfitting atom.
Result under test: in an infinite isotropic medium the atom's strain is
  eps_ij(q) = Q f(qR) q_i q_j / q^2,  Q = K dV / (lam + 2 mu),
so the dilatation vanishes outside the core, a spherical band sees a contact
potential Q Xd, and a valley along z sees Q (Xd + Xu cos^2), with a 1/r^3 tail.
Symbols: dV relaxation volume in a free body, R core radius, K bulk modulus,
lam and mu Lame constants, Xd and Xu dilatation and shear deformation potentials,
f form factor of a uniform ball, S = (density of atoms) * |matrix element|^2,
averaged for momentum loss along (par) or across (perp) the valley axis.
Internal units: nm, eV, s. All material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import j0

# ---------- inputs: silicon with substitutional carbon ----------
GPA = 1e9 / sc.e * 1e-27                 # eV/nm^3 per GPa
HB = sc.hbar / sc.e                      # eV s
H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18  # hbar^2/m_e in eV nm^2
T = 300.0
kT = sc.k * T / sc.e
c11, c12, c44 = 166.0, 64.0, 80.0        # GPa
atom_vol, dV, fraction = 0.020, -0.020, 0.01
Xd, Xu = 1.0, 9.0
mt, ml = 0.19, 0.92
eps_r, n_el = 11.7, 1e-6                 # carriers per nm^3
core_U = 1.0                            # assumed chemical core potential, eV

mu = (c11 - c12 + 3 * c44) / 5
lam = (c11 + 4 * c12 - 2 * c44) / 5
K = (c11 + 2 * c12) / 3
cl = lam + 2 * mu
Q = K * dV / cl
C = Q / (4 * np.pi)
R = (3 * atom_vol / (4 * np.pi))**(1 / 3)
n_i = fraction / atom_vol
m_iso = (mt**2 * ml)**(1 / 3)
k_th = np.sqrt(2 * m_iso * kT / H2M)
q_th = np.sqrt(2) * k_th                 # rms momentum transfer at E = kT


def form(x):
    return 3 * (np.sin(x) - x * np.cos(x)) / x**3


# ---------- symbolic field outside the core ----------
x, y, z = sp.symbols("x y z", positive=True)
rr = sp.sqrt(x**2 + y**2 + z**2)
field = [s / rr**3 for s in (x, y, z)]
assert sp.simplify(sum(sp.diff(a, s) for a, s in zip(field, (x, y, z)))) == 0
assert sp.simplify(sp.diff(field[2], z) - (1 - 3 * z**2 / rr**2) / rr**3) == 0

# ---------- elastic energy minimum for a free sphere, radial elements ----------
per_core, ratio_L = 500, 6
n_elem = per_core * ratio_L
L = ratio_L * R
h = L / n_elem
r_mid = (np.arange(n_elem) + 0.5) * h
shell = 4 * np.pi * r_mid**2 * h
slope = np.array([-1 / h, 1 / h])[:, None] * np.ones(n_elem)
hoop = np.ones((2, 1)) / (2 * r_mid)
div = slope + 2 * hoop


def stiff(a, b):
    return shell * (lam * div[a] * div[b]
                    + 2 * mu * (slope[a] * slope[b] + 2 * hoop[a] * hoop[b]))


diag = np.zeros(n_elem + 1)
load = np.zeros(n_elem + 1)
diag[:-1] += stiff(0, 0)
diag[1:] += stiff(1, 1)
misfit = dV / (3 * atom_vol)
source = np.where(r_mid < R, 3 * K * misfit, 0.0) * shell
load[:-1] += source * div[0]
load[1:] += source * div[1]
band = np.zeros((2, n_elem))
band[1] = diag[1:]
band[0, 1:] = stiff(0, 1)[1:]
u = np.r_[0.0, solveh_banded(band, load[1:])]
dil = div[0] * u[:-1] + div[1] * u[1:]
outside = dil[r_mid > R]
core_dil = dil[per_core // 2]
image = 4 * mu * C / (K * L**3)
assert np.max(abs(outside - image)) < 1e-4 * abs(core_dil)
assert abs(core_dil - image - Q / atom_vol) < 1e-4 * abs(core_dil)
assert abs(4 * np.pi * L**2 * u[-1] / dV - 1) < 1e-4
assert abs(u[per_core] / (C / R**2 + image * R / 3) - 1) < 1e-4

# ---------- real-space Fourier integral of the shear tail ----------
gc, gw = np.polynomial.legendre.leggauss(300)
gx, gxw = np.polynomial.legendre.leggauss(1500)


def tail(cosb, x0, x1):
    """Transform of C(1-3cos^2)/r^3 for x0 < qr < x1, divided by Q."""
    s = (x0 + (x1 - x0) * (gx + 1) / 2)[:, None]
    ws = gxw * (x1 - x0) / 2
    sinb = np.sqrt(1 - cosb**2)
    wave = j0(s * sinb * np.sqrt(1 - gc**2)) * np.cos(s * cosb * gc)
    return ws @ ((wave * (1 - 3 * gc**2) / s) @ gw) / 2


for cosb in (0.0, 0.4, 1.0):
    x0 = 0.5
    got = tail(cosb, x0, 200.0)
    assert abs(got - (cosb**2 - 1 / 3) * (form(x0) - form(200.0))) < 1e-5
    core = quad(lambda s: s**2 * np.sinc(x0 * s / np.pi), 0, 1)[0]
    assert abs(got + core - cosb**2 * form(x0)) < 1e-4
whole = tail(1.0, q_th * R, 200.0)
near = {rc: tail(1.0, q_th * R, q_th * rc) / whole for rc in (1.0, 10.0)}
assert near[1.0] < 0.1 and abs(near[10.0] - 1) < 0.1


# ---------- strain in q space from the elastic wave matrix ----------
def strain_parts(qh, a11, a12, a44, dipole):
    """Trace and zz strain for unit vectors qh and a force-dipole tensor."""
    A = (a12 + a44) * qh[..., :, None] * qh[..., None, :]
    for i in range(3):
        A[..., i, i] = a44 + (a11 - a44) * qh[..., i]**2
    disp = np.linalg.solve(A, (qh @ dipole)[..., None])[..., 0]
    return np.sum(qh * disp, axis=-1), qh[..., 2] * disp[..., 2]


rng = np.random.default_rng(1)
qs = rng.normal(size=(200, 3))
qs /= np.linalg.norm(qs, axis=1)[:, None]
P = K * dV * np.eye(3)
tr, zz = strain_parts(qs, cl, lam, mu, P)
assert np.allclose(tr, Q, rtol=1e-10)
assert np.allclose(zz, Q * qs[:, 2]**2, atol=1e-12)
tetra = strain_parts(qs, cl, lam, mu, np.diag([0, 0, 3 * K * dV]))[0]
assert np.allclose(tetra, 3 * Q * qs[:, 2]**2, atol=1e-12)
axes = np.array([[1, 0, 0], np.ones(3) / np.sqrt(3)], dtype=float)
tr100, tr111 = strain_parts(axes, c11, c12, c44, P)[0]
assert abs(tr100 / tr111 - 1) > 0.05     # cubic medium: dilatation has a tail


# ---------- momentum loss on the energy surface ----------
def sphere(n):
    c, w = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(2 * n) + 0.5) * np.pi / n
    s = np.sqrt(1 - c**2)
    p = np.stack([np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi)),
                  np.outer(c, np.ones(2 * n))], axis=-1).reshape(-1, 3)
    return p, np.repeat(w / 2, 2 * n) / (2 * n)


def transfer(p, masses):
    d = (p[:, None] - p[None]) * np.sqrt([masses[0], masses[0], masses[1]])
    i = np.arange(len(p))
    d[i, i] = [0, 0, 1]                  # coincident points carry no momentum loss
    return d / np.linalg.norm(d, axis=-1)[..., None]


def displaced(kernel, p, w):
    out = []
    for a in (2, 0):
        d2 = (p[:, None, a] - p[None, :, a])**2
        out.append(w @ (kernel * d2) @ w / (2 * w @ p[:, a]**2))
    return np.array(out)


def boltzmann(kernel, p, w):
    op = np.diag(kernel @ w) - kernel * w + np.outer(np.ones(len(w)), w)
    g = np.linalg.solve(op, p[:, [2, 0]])
    return np.array([w @ p[:, a]**2 / (w @ (p[:, a] * g[:, j]))
                     for j, a in enumerate((2, 0))])


def closed(xd, xu):
    return n_i * Q**2 * np.array([xd**2 + 6 * xd * xu / 5 + 3 * xu**2 / 7,
                                  xd**2 + 2 * xd * xu / 5 + 3 * xu**2 / 35])


def dos(E):
    return m_iso * np.sqrt(2 * m_iso * E / H2M) / (2 * np.pi**2 * H2M)


thermal = 4 / (3 * np.sqrt(np.pi))
top = quad(lambda e: e * np.exp(-e), 0, 50)[0]
bottom = quad(lambda e: e**1.5 * np.exp(-e), 0, 50)[0]
assert abs(top / bottom - thermal) < 1e-7


def mobility(S, masses=(m_iso, m_iso)):
    """Par, perp and valley-averaged mobility in cm^2/Vs."""
    tau = thermal * HB / (2 * np.pi * dos(kT) * np.asarray(S))
    m = sc.e / sc.m_e * tau / np.array([masses[1], masses[0]]) * 1e4
    return m[0], m[1], (m[0] + 2 * m[1]) / 3


pts, wts = sphere(20)
q_iso = transfer(pts, (1, 1))
c2 = q_iso[..., 2]**2
for xd, xu in ((Xd, Xu), (0.0, 1.0), (-3.0, 9.0), (2.0, 0.0)):
    numeric = displaced(n_i * Q**2 * (xd + xu * c2)**2, pts, wts)
    assert np.allclose(numeric, closed(xd, xu), rtol=5e-3), (numeric, closed(xd, xu))
S0 = closed(Xd, Xu)
kern = n_i * Q**2 * (Xd + Xu * c2)**2
S_full = boltzmann(kern, pts, wts)
assert np.all(S_full <= displaced(kern, pts, wts) * (1 + 1e-9))
base = mobility(S0)
exact_angle = mobility(S_full)

phonon = kT / GPA * ((Xd + Xu * c2)**2 / cl + Xu**2 * c2 * (1 - c2) / mu)
mob_ph = mobility(boltzmann(phonon, pts, wts))[2]
mob_sum = mobility(boltzmann(phonon + kern, pts, wts))[2]


def real_case(n, cubic):
    p, w = sphere(n)
    qh = transfer(p, (mt, ml))
    a = (c11, c12, c44) if cubic else (cl, lam, mu)
    t, s = strain_parts(qh, *a, P)
    return mobility(boltzmann(n_i * (Xd * t + Xu * s)**2, p, w), (mt, ml))


aniso = real_case(20, False)
cubic = real_case(20, True)
coarse = real_case(14, True)
mesh_shift = abs(coarse[2] / cubic[2] - 1)
assert mesh_shift < 0.01

# ---------- sizes of neglected effects ----------
core_v = core_U * atom_vol
mob_core = [mobility(closed(Xd + sign * core_v / Q, Xu))[2] for sign in (1, -1)]
mob_inter = mobility(S0 + 5 * n_i * core_v**2)[2]
contact = Q * (Xd + Xu / 3)
well = np.sqrt(2 * m_iso * abs(contact) / atom_vol / H2M) * R
a_born = m_iso * contact / (2 * np.pi * H2M)
a_well = R * (1 - np.tan(well) / well)
mean_v2 = Q**2 * (Xd**2 + 2 * Xd * Xu / 3 + Xu**2 / 5)
sigma = m_iso**2 * mean_v2 / (np.pi * H2M**2)
coul = sc.e / (sc.epsilon_0 * eps_r) * 1e9  # e^2/eps in eV nm
qs2 = coul * n_el / kT


def donor_tau(e):
    k2 = 2 * m_iso * e * kT / H2M
    d = qs2 / (2 * k2)
    angle = np.log((2 + d) / d) + d / (2 + d) - 1
    v2 = coul**2 / (4 * k2**2) * angle / 2
    return HB / (2 * np.pi * n_el * dos(e * kT) * v2)


tau_d = quad(lambda e: e**1.5 * np.exp(-e) * donor_tau(e), 1e-3, 50)[0] / bottom
mob_donor = sc.e / sc.m_e * tau_d / m_iso * 1e4
Nc = 12 * (m_iso * kT / (2 * np.pi * H2M))**1.5

print(f"Input: T {T:.0f} K, kT {kT*1e3:.2f} meV")
print(f"Input: c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Isotropic average: lambda {lam:.1f}, mu {mu:.1f}, K {K:.1f} GPa")
print(f"Input: atomic volume {atom_vol:.3f}, relaxation volume {dV:.3f} nm^3")
print(f"Input: carbon fraction {fraction:.2f}, density {n_i*1e21:.1e} cm^-3")
print(f"Input: Xd {Xd:.1f}, Xu {Xu:.1f} eV; masses {mt:.2f}, {ml:.2f} m_e")
print(f"Isotropic (density-of-states) valley mass {m_iso:.3f} m_e")
print(f"Core radius R {R:.3f} nm; Q {Q:.5f} nm^3; C {C:.6f} nm^3")
print(f"Ratio dV/Q {dV/Q:.3f}")
print(f"Free sphere radius {L:.3f} nm: core dilatation {core_dil:.4f}")
print(f"  outside, elements: {outside.min():.6f} to {outside.max():.6f}")
print(f"  outside, image formula: {image:.6f}")
print(f"Spherical-band matrix element Q*Xd {Q*Xd:.5f} eV nm^3")
print(f"Valley element, q across axis {Q*Xd:.5f} eV nm^3")
print(f"Valley element, q along axis {Q*(Xd+Xu):.5f} eV nm^3")
print(f"Thermal k {k_th:.3f}, rms transfer q {q_th:.3f} nm^-1")
for rc, share in near.items():
    print(f"Tail amplitude kept if cut at {rc:.0f} nm: {share:.3f} of whole")
print(f"Mean Born cross-section {sigma:.5f} nm^2")
print(f"S par {S0[0]:.3e}, S perp {S0[1]:.3e} eV^2 nm^3")
print(f"S par/perp: example {S0[0]/S0[1]:.2f}, pure shear "
      f"{closed(0,1)[0]/closed(0,1)[1]:.2f}")
rates = 2 * np.pi / HB * dos(kT) * S0
print(f"Rates at E=kT: par {rates[0]:.2e}, perp {rates[1]:.2e} s^-1")
print(f"Density of states at kT {dos(kT):.4f} /(eV nm^3), per spin and valley")
print(f"Thermal factor {thermal:.4f}")
print(f"Baseline mobility: par {base[0]:.0f}, perp {base[1]:.0f} cm^2/Vs")
print(f"Baseline mobility, valley average {base[2]:.0f} cm^2/Vs")
print(f"Full angular solution, isotropic mass {exact_angle[2]:.0f} cm^2/Vs")
print(f"  with anisotropic mass {aniso[2]:.0f} cm^2/Vs")
print(f"  with anisotropic mass and cubic elasticity {cubic[2]:.0f} cm^2/Vs")
print(f"  angular mesh 14 to 20: relative shift {mesh_shift:.1e}")
print(f"Cubic dilatation/Q: q along 100 {tr100/Q:.3f}, along 111 {tr111/Q:.3f}")
print(f"Carbon strain/LA phonon strength {n_i*Q**2*cl*GPA/kT:.2f}")
print(f"Acoustic phonons alone {mob_ph:.0f}, with carbon {mob_sum:.0f} cm^2/Vs")
print(f"Assumed core {core_U:.1f} eV, strength {core_v:.3f} eV nm^3")
print(f"  strain contact part {contact:.4f} eV nm^3")
print(f"  mobility, core +U {mob_core[0]:.0f}, -U {mob_core[1]:.0f} cm^2/Vs")
print(f"  mobility, five intervalley channels added {mob_inter:.0f} cm^2/Vs")
print(f"Scattering length: Born {a_born:.4f}, square well {a_well:.4f} nm")
print(f"Infinite-medium core dilatation {Q/atom_vol:.3f}")
print(f"Form factor squared at q=2k: {form(2*k_th*R)**2:.4f}")
print(f"Carriers and donors {n_el*1e21:.0e} cm^-3; n/Nc {n_el/Nc:.1e}")
print(f"Screening (q_s/q)^2 {qs2/q_th**2:.1e}")
print(f"Donor-limited mobility {mob_donor:.2e} cm^2/Vs")
print("no test failed")
```

Running it gives:

```
Input: T 300 K, kT 25.85 meV
Input: c11, c12, c44 = 166, 64, 80 GPa
Isotropic average: lambda 52.4, mu 68.4, K 98.0 GPa
Input: atomic volume 0.020, relaxation volume -0.020 nm^3
Input: carbon fraction 0.01, density 5.0e+20 cm^-3
Input: Xd 1.0, Xu 9.0 eV; masses 0.19, 0.92 m_e
Isotropic (density-of-states) valley mass 0.321 m_e
Core radius R 0.168 nm; Q -0.01036 nm^3; C -0.000824 nm^3
Ratio dV/Q 1.931
Free sphere radius 1.010 nm: core dilatation -0.5202
  outside, elements: -0.002232 to -0.002232
  outside, image formula: -0.002232
Spherical-band matrix element Q*Xd -0.01036 eV nm^3
Valley element, q across axis -0.01036 eV nm^3
Valley element, q along axis -0.10359 eV nm^3
Thermal k 0.467, rms transfer q 0.660 nm^-1
Tail amplitude kept if cut at 1 nm: 0.042 of whole
Tail amplitude kept if cut at 10 nm: 1.062 of whole
Mean Born cross-section 0.01410 nm^2
S par 2.496e-03, S perp 6.194e-04 eV^2 nm^3
S par/perp: example 4.03, pure shear 5.00
Rates at E=kT: par 2.38e+12, perp 5.90e+11 s^-1
Density of states at kT 0.0998 /(eV nm^3), per spin and valley
Thermal factor 0.7523
Baseline mobility: par 1731, perp 6975 cm^2/Vs
Baseline mobility, valley average 5227 cm^2/Vs
Full angular solution, isotropic mass 5342 cm^2/Vs
  with anisotropic mass 3196 cm^2/Vs
  with anisotropic mass and cubic elasticity 2696 cm^2/Vs
  angular mesh 14 to 20: relative shift 2.9e-05
Cubic dilatation/Q: q along 100 1.140, along 111 0.924
Carbon strain/LA phonon strength 2.45
Acoustic phonons alone 4363, with carbon 2378 cm^2/Vs
Assumed core 1.0 eV, strength 0.020 eV nm^3
  strain contact part -0.0414 eV nm^3
  mobility, core +U 13090, -U 2416 cm^2/Vs
  mobility, five intervalley channels added 2191 cm^2/Vs
Scattering length: Born -0.0278, square well -0.0347 nm
Infinite-medium core dilatation -0.518
Form factor squared at q=2k: 0.9951
Carriers and donors 1e+15 cm^-3; n/Nc 3.6e-05
Screening (q_s/q)^2 1.4e-04
Donor-limited mobility 4.20e+05 cm^2/Vs
no test failed
```
